# Why platinum delays NiSi2 nucleation: the entropy cost of a Pt-free nucleus: a program that tests the result

```python
"""
Result under test: Pt dissolved in NiSi but excluded from NiSi2 lowers the
driving force for a small NiSi2 nucleus to D = g0 + kT ln(1-x) per Ni atom,
and raises the nucleation barrier by the factor (g0/D)^2.
x: Pt fraction of metal sites in the monosilicide; T: temperature (K)
g0: free energy released by NiSi + Si -> NiSi2, without Pt (eV per Ni)
E: extra energy of a Pt atom placed in NiSi2 (eV); infinite = insoluble
gamma: effective interface energy (eV/nm2), nucleus shape absorbed in it
v: NiSi2 volume per Ni (nm3); Q: activation energy of atom transport (eV)
All material parameters are rough model values, not measurements.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln, xlogy

k = const.k / const.e
T0, g0, gamma, v, Q = 1050.0, 0.05, 0.60, 0.0395, 2.0
x_main = 0.05
kT0 = k * T0


def driving(x, T, E=np.inf, g=g0):
    return g + k * T * np.log((1 - x) + x * np.exp(-E / (k * T)))


def barrier(D, gam=gamma):
    return 16 * np.pi * gam**3 * v**2 / (3 * D**2)


def mixing(c):
    return -xlogy(c, c) - xlogy(1 - c, 1 - c)


def mean_loss(x, f):
    """Mean entropy loss per converted Ni, in units of k."""
    return (mixing(x) - (1 - f) * mixing(x / (1 - f))) / f


# Entropy loss from explicit counting of Pt arrangements
def log_choose(a, b):
    return gammaln(a + 1) - gammaln(b + 1) - gammaln(a - b + 1)


sites = 200000
pt_atoms = int(round(x_main * sites))


def counted_loss(n):
    return (log_choose(sites, pt_atoms)
            - log_choose(sites - n, pt_atoms)) / n


full_loss = mixing(x_main) / (1 - x_main)
assert abs(counted_loss(90) + np.log(1 - x_main)) < 1e-4
assert abs(counted_loss(sites // 2) - mean_loss(x_main, 0.5)) < 1e-4
assert abs(counted_loss(sites - pt_atoms) - full_loss) < 1e-4

# Chemical potential from finite differences of the solution free energy
omega = 0.05


def solution_energy(ni, pt):
    total = ni + pt
    return (kT0 * (ni * np.log(ni / total) + pt * np.log(pt / total))
            + omega * ni * pt / total)


h = 1e-5
mu_numeric = (solution_energy(1 - x_main + h, x_main)
              - solution_energy(1 - x_main - h, x_main)) / (2 * h)
mu_formula = kT0 * np.log(1 - x_main) + omega * x_main**2
assert abs(mu_numeric - mu_formula) < 1e-8


# Best nucleus composition by direct maximization
def best_nucleus(E):
    def negative_drive(y):
        mix = (y * np.log(y / x_main)
               + (1 - y) * np.log((1 - y) / (1 - x_main)))
        return -(g0 - y * E - kT0 * mix)
    res = minimize_scalar(negative_drive, bounds=(1e-12, 1 - 1e-12),
                          method="bounded", options={"xatol": 1e-10})
    return res.x, -res.fun


for E_test in (-0.1, 0.0, 0.1, 0.3):
    assert abs(best_nucleus(E_test)[1] - driving(x_main, T0, E_test)) < 1e-8
assert abs(best_nucleus(0.0)[1] - g0) < 1e-8
assert best_nucleus(-0.1)[1] > g0 > best_nucleus(0.1)[1]
E_soft = 0.3
y_soft, D_soft = best_nucleus(E_soft)

# Composition at which conversion stops, by minimizing total free energy
x_stop = 1 - np.exp(-g0 / kT0)
f_stop = 1 - x_main / x_stop
total_min = minimize_scalar(
    lambda f: -f * g0 - kT0 * (1 - f) * mixing(x_main / (1 - f)),
    bounds=(1e-6, 1 - x_main - 1e-6), method="bounded",
    options={"xatol": 1e-9})
assert abs(total_min.x - f_stop) < 1e-5


# Barrier and nucleus size from the work of forming a sphere
def numeric_barrier(D):
    def negative_work(r):
        return 4 * np.pi * r**3 / 3 * D / v - 4 * np.pi * r**2 * gamma
    res = minimize_scalar(negative_work, bounds=(0.01, 3 * gamma * v / D),
                          method="bounded", options={"xatol": 1e-9})
    return -res.fun, 4 * np.pi * res.x**3 / (3 * v), res.x


def inverse_rate(D, T):
    """Steady nucleation: sum of resistances over all cluster sizes."""
    n = np.arange(1, 5001, dtype=float)
    area_energy = gamma * (36 * np.pi * v**2) ** (1 / 3)
    work = area_energy * n ** (2 / 3) - n * D
    return np.sum(np.exp(work / (k * T)) / n ** (2 / 3))


W0 = barrier(g0)
n0 = 2 * W0 / g0
rows = []
for x in (0.0, 0.02, 0.05, 0.10):
    D = driving(x, T0)
    W = barrier(D)
    W_num, n_num, r_num = numeric_barrier(D)
    assert abs(W_num / W - 1) < 1e-7
    assert abs(n_num / (2 * W / D) - 1) < 1e-5
    delay = np.exp((W - W0) / kT0)
    summed = inverse_rate(D, T0) / inverse_rate(g0, T0)
    assert abs(summed / delay - 1) < 0.01
    rows.append((x, D, W, n_num, r_num, delay, summed))
step = 1e-5
slope = (numeric_barrier(g0 + step)[0]
         - numeric_barrier(g0 - step)[0]) / (2 * step)
assert abs(slope / (-n0) - 1) < 1e-4


# Temperature that restores the Pt-free nucleation exponent
def equal_rate_T(x, g=g0, reaction_entropy=0.0):
    gam = gamma * (g / g0) ** (2 / 3)  # keeps the Pt-free barrier at T0

    def mismatch(T):
        g_T = g + reaction_entropy * k * (T - T0)
        W = barrier(driving(x, T, g=g_T), gam)
        return (W + Q) / (k * T) - (W0 + Q) / kT0
    return brentq(mismatch, T0, 1500.0)


T_pt = equal_rate_T(x_main)
log_ratio = (np.log(inverse_rate(driving(x_main, T_pt), T_pt))
             + Q / (k * T_pt)
             - np.log(inverse_rate(g0, T0)) - Q / kT0)
# The slowly varying prefactor, left out of the exponent, changes with T
assert abs(log_ratio) < 0.1

# Elastic energy of a fully constrained spherical nucleus
v_mono, v_si = 0.024, 0.020
young, poisson = 150.0, 0.25
misfit = (v / (v_mono + v_si)) ** (1 / 3) - 1
strain_density = young / (1 - poisson) * misfit**2  # GPa
shear = young / (2 * (1 + poisson))
bulk = young / (3 * (1 - 2 * poisson))
outer = quad(lambda r: 6 * shear / r**6 * 3 * r**2, 1, np.inf)[0]
relaxed = minimize_scalar(
    lambda c: 4.5 * bulk * (c - misfit)**2 + outer * c**2)
assert abs(relaxed.fun / strain_density - 1) < 1e-6
strain_energy = strain_density * 1e9 * v * 1e-27 / const.e

D5, W5, delay5 = rows[2][1], rows[2][2], rows[2][5]
loss5 = g0 - D5
D_full = g0 - kT0 * full_loss
D_crowd = g0 - kT0 * mean_loss(x_main, 0.5)
residual = abs(misfit) * np.sqrt(loss5 / strain_energy)

print("INPUTS (rough model values)")
print(f"T0 = {T0:.0f} K = {T0 - 273.15:.0f} C; kT0 = {kT0:.5f} eV")
print(f"g0 = {g0:.3f} eV per Ni; gamma = {gamma:.2f} eV/nm2")
print(f"v = {v:.4f} nm3 per Ni; Q = {Q:.1f} eV")
print("NUCLEATION AT T0, Pt excluded from NiSi2")
for x, D, W, n, r, delay, summed in rows:
    print(f"Pt {100*x:.0f} %: D = {D:.5f} eV, loss = {g0-D:.5f} eV")
    print(f"  W* = {W:.3f} eV, W*/W0* = {W/W0:.3f}, W*/kT = {W/kT0:.2f}")
    print(f"  n* = {n:.1f} Ni atoms, r* = {r:.3f} nm")
    print(f"  delay factor = {delay:.4g}; cluster sum = {summed:.4g}")
print("WHY A SMALL LOSS MATTERS, 5 % Pt")
print(f"relative loss of driving force = {100*loss5/g0:.2f} %")
print(f"mean Pt count on n0* random metal sites = {x_main*n0:.2f}")
print(f"chance of no Pt on n0* sites = {(1-x_main)**n0:.5f}")
print(f"first-order delay factor = {(1-x_main)**(-n0):.1f}")
print(f"equal-rate temperature = {T_pt:.0f} K = {T_pt-273.15:.0f} C")
print(f"temperature shift = {T_pt-T0:.0f} K")
print("NUCLEUS AGAINST FULL SEPARATION, 5 % Pt")
print(f"nucleus entropy loss = {-np.log(1-x_main):.4f} k per Ni")
print(f"mixing entropy = {mixing(x_main):.4f} k per metal atom")
print(f"full-separation loss = {full_loss:.4f} k per Ni")
print(f"  = {kT0*full_loss:.5f} eV; W*/W0* would be {(g0/D_full)**2:.3f}")
print(f"conversion stops at Pt fraction = {x_stop:.3f} in monosilicide")
print(f"converted fraction of metal sites then = {f_stop:.3f}")
print("NEGLECTED EFFECTS, 5 % Pt at T0 unless stated")
print(f"E = {E_soft:.1f} eV: Pt in nucleus = {100*y_soft:.3f} %")
print(f"  loss becomes {g0-D_soft:.5f} eV")
print(f"mixing energy {omega:.2f} eV: D shifts {omega*x_main**2:.6f} eV")
print(f"Pt crowding, half of sites converted: loss = {g0-D_crowd:.5f} eV")
print(f"  W*/W0* = {(g0/D_crowd)**2:.3f}")
print(f"gamma +5 %: W* times {barrier(D5, 1.05*gamma)/W5:.3f}")
print(f"  extra delay = {np.exp((barrier(D5,1.05*gamma)-W5)/kT0):.1f}")
print(f"Q +0.1 eV: extra delay = {np.exp(0.1/kT0):.2f}")
for g in (0.04, 0.06):
    print(f"g0 = {g:.2f} eV, same W0*: T shift = {equal_rate_T(x_main,g)-T0:.0f} K")
for ds in (-0.1, 0.1):
    shift = equal_rate_T(x_main, reaction_entropy=ds) - T0
    print(f"dg0/dT = {ds:+.1f} k: T shift = {shift:.0f} K")
print(f"volumes NiSi, Si = {v_mono:.3f}, {v_si:.3f} nm3")
print(f"Young modulus = {young:.0f} GPa; Poisson ratio = {poisson:.2f}")
print(f"linear misfit = {100*misfit:.2f} %")
print(f"fully constrained strain energy = {strain_energy:.4f} eV per Ni")
print(f"strain costing as much as Pt loss = {100*residual:.2f} %")
print("finished without a failed check")
```

It prints:

```
INPUTS (rough model values)
T0 = 1050 K = 777 C; kT0 = 0.09048 eV
g0 = 0.050 eV per Ni; gamma = 0.60 eV/nm2
v = 0.0395 nm3 per Ni; Q = 2.0 eV
NUCLEATION AT T0, Pt excluded from NiSi2
Pt 0 %: D = 0.05000 eV, loss = 0.00000 eV
  W* = 2.259 eV, W*/W0* = 1.000, W*/kT = 24.96
  n* = 90.3 Ni atoms, r* = 0.948 nm
  delay factor = 1; cluster sum = 1
Pt 2 %: D = 0.04817 eV, loss = 0.00183 eV
  W* = 2.433 eV, W*/W0* = 1.077, W*/kT = 26.89
  n* = 101.0 Ni atoms, r* = 0.984 nm
  delay factor = 6.893; cluster sum = 6.89
Pt 5 %: D = 0.04536 eV, loss = 0.00464 eV
  W* = 2.745 eV, W*/W0* = 1.215, W*/kT = 30.33
  n* = 121.0 Ni atoms, r* = 1.045 nm
  delay factor = 214.8; cluster sum = 214.6
Pt 10 %: D = 0.04047 eV, loss = 0.00953 eV
  W* = 3.448 eV, W*/W0* = 1.527, W*/kT = 38.11
  n* = 170.4 Ni atoms, r* = 1.171 nm
  delay factor = 5.125e+05; cluster sum = 5.114e+05
WHY A SMALL LOSS MATTERS, 5 % Pt
relative loss of driving force = 9.28 %
mean Pt count on n0* random metal sites = 4.52
chance of no Pt on n0* sites = 0.00971
first-order delay factor = 102.9
equal-rate temperature = 1188 K = 915 C
temperature shift = 138 K
NUCLEUS AGAINST FULL SEPARATION, 5 % Pt
nucleus entropy loss = 0.0513 k per Ni
mixing entropy = 0.1985 k per metal atom
full-separation loss = 0.2090 k per Ni
  = 0.01891 eV; W*/W0* would be 2.586
conversion stops at Pt fraction = 0.425 in monosilicide
converted fraction of metal sites then = 0.882
NEGLECTED EFFECTS, 5 % Pt at T0 unless stated
E = 0.3 eV: Pt in nucleus = 0.191 %
  loss becomes 0.00447 eV
mixing energy 0.05 eV: D shifts 0.000125 eV
Pt crowding, half of sites converted: loss = 0.00651 eV
  W*/W0* = 1.322
gamma +5 %: W* times 1.158
  extra delay = 119.2
Q +0.1 eV: extra delay = 3.02
g0 = 0.04 eV, same W0*: T shift = 191 K
g0 = 0.06 eV, same W0*: T shift = 109 K
dg0/dT = -0.1 k: T shift = 209 K
dg0/dT = +0.1 k: T shift = 107 K
volumes NiSi, Si = 0.024, 0.020 nm3
Young modulus = 150 GPa; Poisson ratio = 0.25
linear misfit = -3.53 %
fully constrained strain energy = 0.0615 eV per Ni
strain costing as much as Pt loss = 0.97 %
finished without a failed check
```
